# The Lyddane-Sachs-Teller Relation from Huang's Equations, for NaCl and GaAs, part 2

In cubic crystals with two ions per primitive cell, such as NaCl and GaAs, the macroscopic electric field raises the long-wave longitudinal optical frequency $\omega_{LO}$ above the transverse one, $\omega_{TO}$. The Lyddane-Sachs-Teller relation (23) links both to the permittivities. Here it is tested on model lattices and applied to the two crystals.

The ions have relative displacement $\mathbf u$, reduced mass $\mu$ and cell volume $v$; $a$ is the cubic cell edge. With $\mathbf w=\sqrt{\mu/v}\,\mathbf u$, macroscopic field $\mathbf E$ and polarization $\mathbf P$, the energy density at fixed strain is

$$U=\tfrac12\omega_T^2w^2-b\,\mathbf w\cdot\mathbf E-\tfrac12\chi E^2. \tag{5}$$

Half turns about cube axes and thirds of a turn about cube diagonals reduce each term to a scalar product. Huang's equations follow:

$$\ddot{\mathbf w}=-\omega_T^2\mathbf w+b\mathbf E, \tag{6}$$

$$\mathbf P=b\mathbf w+\chi\mathbf E. \tag{7}$$

The Born charge $Z^*$, in units of the elementary charge $e$, gives the coupling:

$$b=\frac{Z^*e}{v}\sqrt{\frac v\mu}=\frac{Z^*e}{\sqrt{\mu v}}. \tag{8}$$

SI units are used, with vacuum permittivity $\varepsilon_{\rm vac}$ and $\mathbf D=\varepsilon_{\rm vac}\mathbf E+\mathbf P$. The relative permittivity $\varepsilon(\omega)$ is $\varepsilon_0$ in the static limit; its electronic part is $\varepsilon_\infty=1+\chi/\varepsilon_{\rm vac}$. For waves varying as $\exp[i(\mathbf q\cdot\mathbf r-\omega t)]$,

$$\varepsilon(\omega)=1+\frac{\chi}{\varepsilon_{\rm vac}}+\frac{b^2}{\varepsilon_{\rm vac}(\omega_T^2-\omega^2)}. \tag{10}$$

$$b^2=\varepsilon_{\rm vac}(\varepsilon_0-\varepsilon_\infty)\,\omega_T^2. \tag{13}$$

Longitudinal modes are zeros of $\varepsilon$:

$$\omega_{LO}^2=\omega_T^2+\frac{b^2}{\varepsilon_{\rm vac}\varepsilon_\infty}. \tag{17}$$

Transverse waves mix with light (speed $c$) as polaritons:

$$\varepsilon_\infty\omega^4-(\varepsilon_0\omega_T^2+c^2q^2)\,\omega^2+c^2q^2\omega_T^2=0. \tag{20}$$

For $q\gg\omega_T/c$ the lower root approaches $\omega_T$, so $\omega_{TO}=\omega_T$, with leading correction

$$\omega_T^2-\omega^2\simeq(\varepsilon_0-\varepsilon_\infty)\frac{\omega_T^4}{c^2q^2}. \tag{21}$$

These results give

$$\boxed{\frac{\omega_{LO}^2}{\omega_{TO}^2}=\frac{\varepsilon_0}{\varepsilon_\infty}} \tag{23}$$

$$\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}. \tag{24}$$

Ordinary frequencies are $f=\omega/2\pi$.

### 2.1 Polarizable ions on a lattice

Huang's equations use the macroscopic field, whereas an ion responds to the local field at its site. A model of point ions shows how the difference is absorbed in the coefficients. Let the ions carry charges $\pm Ze$, let their polarizabilities add up to $\alpha$ per cell, and let a spring constant $K$ represent the short-range forces.

To find the local field $\mathbf E_{\rm loc}$, draw a sphere around the ion, large compared with the cell and small compared with the wavelength. Matter outside it acts as a continuum. Its inner surface carries the charge density $-P\cos\theta$, with $\theta$ measured from $\mathbf P$. This charge produces at the centre a field along $\mathbf P$ of size

$$\frac{P}{4\pi\varepsilon_{\rm vac}}\,2\pi\int_{-1}^{1}\cos^2\theta\;d(\cos\theta)=\frac{P}{3\varepsilon_{\rm vac}}. \tag{25}$$

The dipoles inside the sphere contribute sums of $(3x^2-r^2)/r^5$ and $xy/r^5$. At the sites of both structures these vanish by the symmetries used for (5), shell by shell. Therefore $\mathbf E_{\rm loc}=\mathbf E+\mathbf P/(3\varepsilon_{\rm vac})$, and

$$\mathbf P=\frac1v\left(Ze\,\mathbf u+\alpha\mathbf E_{\rm loc}\right),\qquad \mu\ddot{\mathbf u}=-K\mathbf u+Ze\,\mathbf E_{\rm loc}. \tag{26}$$

Write $x=\alpha/(3\varepsilon_{\rm vac}v)$. Moving the term in $\mathbf P$ to the left of the first equation gives

$$\mathbf P=\frac{Ze}{v(1-x)}\,\mathbf u+\frac{3\varepsilon_{\rm vac}x}{1-x}\,\mathbf E. \tag{27}$$

The second coefficient is $\chi$, so $\varepsilon_\infty=(1+2x)/(1-x)$ and $\varepsilon_\infty+2=3/(1-x)$. The first coefficient is $Z^*e/v$, so

$$Z^*=\frac{Z}{1-x}=\frac{\varepsilon_\infty+2}{3}\,Z. \tag{28}$$

Now insert (27) in the local field of the force equation. The factor multiplying $\mathbf E$ is $Ze[1+x/(1-x)]=Ze/(1-x)=Z^*e$, the same charge as in (28). The terms in $\mathbf u$ give

$$\mu\omega_{TO}^2=K-\frac{ZZ^*e^2}{3\varepsilon_{\rm vac}v}. \tag{29}$$

The local field thus weakens the restoring force of the transverse mode, and $K$ must be large enough to keep the right side positive. The model has the form of (6) and (7), with local-field effects contained in all three constants.

The relation was tested on a rocksalt and a zincblende lattice of such ions with $Z=1$. The total polarizability $\alpha/(4\pi\varepsilon_{\rm vac})$ was $0.07v$ and $0.18v$, and $K$ was 10 and 100 in units of $e^2/(4\pi\varepsilon_{\rm vac}v)$, respectively. These are model lattices, not NaCl and GaAs. Dipole fields were summed over the lattice by Ewald's method at a small wavevector, and the frequencies came from the eigenvalues of the dynamical matrix. The permittivities came from a static calculation with the same dipole sums. A static longitudinal field $D/\varepsilon_{\rm vac}$ was applied from outside, and the polarization gave

$$\frac1\varepsilon=\frac{\varepsilon_{\rm vac}E}{D}=1-\frac PD, \tag{30}$$

with the ions held fixed for $\varepsilon_\infty$ and relaxed for $\varepsilon_0$.

For rocksalt the permittivities are 8.42008 and 2.24457, with the ratio 3.75130. The squared frequency ratio is also 3.75130. For zincblende they are 12.69653 and 10.19424, and both ratios are 1.24546. The local-field factor comes out as 0.33333 in both lattices, as (25) requires. The Born charges are 1.41486 and 4.06475. Equation (28) gives $(2.24457+2)/3=1.41486$ and $(10.19424+2)/3=4.06475$. The digits show numerical agreement within the model and say nothing about the accuracy of the model for a real crystal.

### 2.2 The relation applied to NaCl and GaAs

The inputs for the two crystals are rough typical values near room temperature, with at most two significant figures. For NaCl, $f_{TO}=4.9$ THz, $\varepsilon_0=5.9$ and $\varepsilon_\infty=2.3$. Then

$$f_{LO}=4.9\ {\rm THz}\times\sqrt{\frac{5.9}{2.3}}=4.9\ {\rm THz}\times\sqrt{2.565}=7.85\ {\rm THz}. \tag{31}$$

For GaAs, $f_{TO}=8.0$ THz, $\varepsilon_0=13$ and $\varepsilon_\infty=11$, so

$$f_{LO}=8.0\ {\rm THz}\times\sqrt{\frac{13}{11}}=8.0\ {\rm THz}\times\sqrt{1.182}=8.70\ {\rm THz}. \tag{32}$$

The corresponding phonon energies $hf_{LO}$ are 32.5 meV and 36.0 meV. The rough longitudinal frequencies are 7.9 THz and 8.8 THz. Relative to these, the predictions are low by 0.7% and 1.2%.

The significance of this agreement depends on the rounding of the inputs. If each input may be wrong by half a unit in its last digit, the permittivity ratio of NaCl lies between 2.489 and 2.644, and its squared frequency ratio between 2.515 and 2.687. The ranges overlap. For GaAs they are 1.087 to 1.286 and 1.181 to 1.239, which overlap as well.

A wrong law shows how much has been decided. Suppose the frequency ratio were not squared. For NaCl the unsquared ratio is 1.612, far below the permittivity range, and the wrong law is excluded. For GaAs the unsquared ratio is 1.100, which lies inside the permittivity range. At this precision GaAs is consistent with (23) but cannot tell the two laws apart, because its permittivities are rounded to whole numbers, an uncertainty of about 4% in each, while the squared and unsquared ratios differ by only 10%. One more reliable digit would decide the matter: permittivities of 12.9 and 10.9, each good to 0.05, give a ratio between 1.174 and 1.194, which overlaps the squared range and excludes the unsquared ratio. Such values must refer to the same material at the same temperature.

### 2.3 Why the splitting is smaller in GaAs

Equations (8) and (13) give the Born charge:

$$Z^*=\frac{\omega_{TO}}{e}\sqrt{\varepsilon_{\rm vac}(\varepsilon_0-\varepsilon_\infty)\,\mu v}. \tag{33}$$

Both crystals have four formula units in the cubic cell, so $v=a^3/4$. For NaCl, masses of 23 u and 35 u give $\mu=23\times35/58=13.9$ u to within the rounding of the masses, and $a=0.56$ nm gives $v=0.044$ nm³. The result is $Z^*=1.09$. For GaAs, masses of 70 u and 75 u give $\mu=36$ u, and $a=0.57$ nm gives $v=0.046$ nm³. The result is $Z^*=2.20$. This second value is loose. The difference $\varepsilon_0-\varepsilon_\infty=2$ may be wrong by 1 through rounding, which by itself allows $Z^*$ to lie between about 1.6 and 2.7.

The larger charge goes with the smaller splitting. By (17) and (8),

$$\omega_{LO}^2-\omega_{TO}^2=\frac{Z^{*2}e^2}{\varepsilon_{\rm vac}\varepsilon_\infty\mu v}. \tag{34}$$

From NaCl to GaAs, $Z^{*2}$ grows by a factor of about 4, or between 2 and 6 within the rounding of $\varepsilon_0-\varepsilon_\infty$ in GaAs. The denominator grows by more: $\varepsilon_\infty$ by 4.8, $\mu$ by 2.6 and $v$ by about 1.05. The difference of squares therefore falls to about 0.3 of its NaCl value, or to between about 0.15 and 0.5 of it within the rounding of the GaAs permittivities. GaAs also has the higher $\omega_{TO}$, which makes the relative splitting smaller still.

The part played by electronic screening can be isolated. Set $\varepsilon_\infty=1$ in (34) while holding $Z^*$, $\mu$, $v$ and $\omega_{TO}$ fixed. The longitudinal frequency would be 10.5 THz in NaCl and about 14 THz in GaAs, instead of 7.85 THz and 8.70 THz. The GaAs value is as loose as its $Z^*$: the rounding of $\varepsilon_0-\varepsilon_\infty$ alone allows 11 to 16 THz. This is a thought experiment, since real electrons that screened less would also change $Z^*$ and $\omega_{TO}$.

### 2.4 The range of wavevectors

The derivation needs $\omega_{TO}/c\ll q\ll\pi/a$. The lower limit is 0.103 µm⁻¹ for NaCl and 0.168 µm⁻¹ for GaAs; the upper is about 5600 µm⁻¹ and 5500 µm⁻¹. The two limits of this window lie more than four powers of ten apart, but the usable range is narrower, since $q$ must stay well away from both.

At $q=10$ µm⁻¹, equation (21) gives a relative lowering of the transverse frequency by

$$\frac{\omega_{TO}-\omega}{\omega_{TO}}\simeq\frac{\varepsilon_0-\varepsilon_\infty}{2}\left(\frac{\omega_{TO}}{cq}\right)^2. \tag{35}$$

The factor $\tfrac12$ arises because a small relative change of a square is twice that of the quantity itself. For NaCl this is $1.8\times(0.0103)^2=0.019\%$, and for GaAs $(0.0168)^2=0.028\%$. Diagonalizing Maxwell's and Huang's equations together gives the same values. At this $q$, the scale $(qa)^2$ of corrections from the finite cell is 0.003%. That is only a scale: the coefficient depends on the phonon dispersion and can be well below one.

At the lower limit of the window the transverse frequency is greatly changed. At $q=\omega_{TO}/c$, with $y=\omega^2/\omega_{TO}^2$, equation (20) reads $\varepsilon_\infty y^2-(\varepsilon_0+1)y+1=0$. Its lower root gives 1.91 THz for NaCl and 2.20 THz for GaAs. A frequency measured there is not the $\omega_{TO}$ of (23).

### 2.5 Damping, temperature and electronic response

Damping adds $-\gamma\dot{\mathbf w}$ to (6), which replaces $\omega_{TO}^2-\omega^2$ by $\omega_{TO}^2-\omega^2-i\gamma\omega$ in the permittivity. The zero of $\varepsilon$ then obeys $\omega^2+i\gamma\omega=\omega_{LO}^2$, or

$$\omega=-\frac{i\gamma}{2}+\sqrt{\omega_{LO}^2-\frac{\gamma^2}{4}}. \tag{36}$$

With rough widths $\gamma/2\pi$ of 0.2 THz for NaCl and 0.07 THz for GaAs, the real part falls by 0.008% and 0.0008%. The pole of $\varepsilon$ obeys the same equation with $\omega_{TO}$ in place of $\omega_{LO}$, and its real part falls by 0.021% and 0.001%, so the squared ratio of the real parts rises slightly, by 0.025% in NaCl. This estimate assumes a constant $\gamma$; a width that varies with frequency can shift the mode by more than this, and can also raise it.

The electronic permittivity also varies slightly between zero and the phonon frequency. The relative change is roughly bounded by $(hf_{LO}/E_g)^2$, with $E_g$ the electronic gap. For rough gaps of 9 eV and 1.4 eV this bound is 0.001% in NaCl and 0.07% in GaAs. Most of the electronic absorption lies well above the gap, so the actual change is smaller, in GaAs by several times.

Mixed temperatures matter far more. Suppose $f_{TO}$ is taken from a cold crystal and the other quantities from room temperature. With a rough rise on cooling of 0.4 THz in NaCl, the squared frequency ratio changes by $(4.9/5.3)^2-1=-14.5\%$. With 0.1 THz in GaAs it changes by $(8.0/8.1)^2-1=-2.5\%$. For GaAs this lowers the squared ratio of 1.21 by 0.03, about a sixth of the 0.18 by which the permittivity ratio exceeds one.

### 2.6 Doped GaAs and crystals with more modes

GaAs in devices is often doped, which breaks the assumption of no free carriers. Consider n-type material, and let $n$ electrons per volume have effective mass $m^*$ and negligible scattering. Their own motion is also neglected, which requires $q$ to be far below $\omega$ divided by a typical electron speed. For the cases below that limit is roughly 100 µm⁻¹, much lower than $\pi/a$. From $m^*\ddot{\mathbf r}=-e\mathbf E$ follows $\mathbf r=e\mathbf E/(m^*\omega^2)$, and their polarization is $-ne\mathbf r=-ne^2\mathbf E/(m^*\omega^2)$. Adding it to (24),

$$\varepsilon(\omega)=\varepsilon_\infty\left[\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega^2}\right],\qquad \omega_p^2=\frac{ne^2}{\varepsilon_{\rm vac}\varepsilon_\infty m^*}. \tag{37}$$

Setting the bracket to zero and multiplying by both denominators gives the coupled longitudinal modes:

$$\omega^4-(\omega_{LO}^2+\omega_p^2)\,\omega^2+\omega_p^2\omega_{TO}^2=0. \tag{38}$$

For $m^*$ of roughly 0.07 free-electron masses, the upper mode lies at 8.71 THz for $n=10^{16}$ cm⁻³, at 8.80 THz for $10^{17}$ cm⁻³ and at 11.31 THz for $10^{18}$ cm⁻³. The carrier-free value is 8.70 THz. The value at the highest density is sensitive to the effective mass, which is rough here and rises somewhat as the band fills: a mass of 0.08 would give 10.8 THz. At $10^{17}$ cm⁻³ the shift is thus as large as the difference between prediction and rough input in section 2.2. This does not show that carriers cause that difference, since rounding suffices to cover it. At $10^{18}$ cm⁻³ the upper mode is 30% above the phonon and cannot be used as $\omega_{LO}$ in (23). The static permittivity in (37) also diverges, so $\varepsilon_0$ must mean the lattice and bound-electron part alone.

For pure NaCl and GaAs, (23) thus agrees with the rough room-temperature values to within their rounding, though at this rounding only NaCl tests the square. The corrections estimated above for retardation, constant damping and electronic dispersion are below 0.1%, much smaller than the uncertainty from the rounding of the inputs. Two effects left out of this list can be larger: a width that varies with frequency, which for a width as large as that of NaCl can move the longitudinal mode by a percent or more, and the piezoelectric difference between a clamped and a free GaAs crystal, a few tenths of a percent of $\varepsilon_0$. In n-type GaAs the electrons shift the upper longitudinal mode strongly once $n$ approaches $10^{18}$ cm⁻³. Holes are heavier, so at the same density they shift it much less. They are also scattered at rates comparable with the phonon frequency, so (38) is not reliable for p-type material.

The single ratio in (23) also assumes one infrared-active triplet. A cubic crystal with $N$ such triplets has $N$ resonance terms in (10). Over a common denominator, $\varepsilon(\omega)$ is a ratio of two polynomials of degree $N$ in $\omega^2$ that tends to $\varepsilon_\infty$ at high frequency. Its poles are the transverse frequencies and its zeros the longitudinal ones, and at $\omega=0$

$$\frac{\varepsilon_0}{\varepsilon_\infty}=\prod_{j=1}^{N}\frac{\omega_{LO,j}^2}{\omega_{TO,j}^2}. \tag{39}$$

For $N=1$ this returns (23). For larger $N$, the ratio for one chosen pair of modes need not equal the permittivity ratio. The main values behind the comparisons in this section are collected in the numerical output.

## Computed values

```
Lattice models: rocksalt | zincblende
static permittivity: 8.42008 | 12.69653
electronic permittivity: 2.24457 | 10.19424
permittivity ratio: 3.75130 | 1.24546
squared frequency ratio: 3.75130 | 1.24546
Born charge [ion charge]: 1.41486 | 4.06475
local-field factor: 0.33333 | 0.33333
Materials, rough inputs: NaCl | GaAs
input TO [THz]: 4.9 | 8.0
input LO [THz]: 7.9 | 8.8
input static permittivity: 5.9 | 13.0
input electronic permittivity: 2.3 | 11.0
permittivity rounding half-width: 0.05 | 0.50
input cube edge [nm]: 0.56 | 0.57
input gap [eV]: 9.0 | 1.4
input damping width [THz]: 0.20 | 0.07
input cold TO minus room TO [THz]: 0.4 | 0.1
permittivity ratio: 2.565 | 1.182
ratio lower rounding bound: 2.489 | 1.087
ratio upper rounding bound: 2.644 | 1.286
squared LO/TO: 2.599 | 1.210
squared LO/TO lower bound: 2.515 | 1.181
squared LO/TO upper bound: 2.687 | 1.239
unsquared LO/TO: 1.612 | 1.100
predicted LO [THz]: 7.85 | 8.70
predicted LO energy [meV]: 32.5 | 36.0
prediction minus input LO [%]: -0.66 | -1.17
Born charge [e]: 1.09 | 2.20
LO without electron screening [THz]: 10.5 | 13.9
TO angular frequency / c [1/um]: 0.103 | 0.168
pi / cube edge [1/um]: 5610 | 5512
lower polariton at that light q [THz]: 1.91 | 2.20
TO lowering by retardation [%]: 0.0190 | 0.0282
finite-q scale (q a)^2 [%]: 0.0031 | 0.0032
LO lowering by damping [%]: 0.0081 | 0.0008
electronic dispersion scale [%]: 0.0013 | 0.0660
ratio error from cold TO [%]: -14.5 | -2.5
unsquared law survives rounding: False | True
NaCl rough atomic masses [u]: (23, 35)
GaAs rough atomic masses [u]: (70, 75)
probe q for retardation and finite q [1/um]: 10
GaAs electron mass, rough [free mass]: 0.07
GaAs carriers 1e+16 cm^-3: plasma 1.02 THz, upper mode 8.71 THz
GaAs carriers 1e+17 cm^-3: plasma 3.24 THz, upper mode 8.80 THz
GaAs carriers 1e+18 cm^-3: plasma 10.23 THz, upper mode 11.31 THz
```
